# Four-band model of a layered $D_{3d}$ crystal and its surface Dirac cone

## Premises and conventions

I take a rhombohedral crystal with point group $D_{3d}$. The $z$ axis is the threefold axis, which is the normal of the surface whose three rhombohedral Miller indices equal 1, and $x$ is a twofold axis. The premises are these.

1. Near $\Gamma$ I keep two Kramers doublets of opposite parity. Under the proper rotations of the group each transforms like a spin 1/2.
2. I keep terms up to second order in $\mathbf k$.
3. The crystal fills $z>0$ with constant coefficients. The envelope obeys the bulk equation with $k_z\to-i\partial_z$, and $\psi=0$ at $z=0$ (hard wall).

Pauli matrices $\sigma_i$ act within a doublet and $\tau_i$ act between the doublets; unit matrices are not written. I choose the basis phases such that

- inversion is $P=\tau_z$, with $\mathbf k\to-\mathbf k$;
- time reversal is $T=i\sigma_yK$, with $K$ complex conjugation and $\mathbf k\to-\mathbf k$;
- the threefold rotation is $e^{-i\pi\sigma_z/3}$ and the twofold rotation about $x$ is $-i\sigma_x$.

I write $k_\parallel^2=k_x^2+k_y^2$, $k_\pm=k_x\pm ik_y$ and $\sigma_\pm=\sigma_x\pm i\sigma_y$.

## The invariants

**Even orders in $\mathbf k$.** Inversion leaves an even power of $\mathbf k$ unchanged, so the matrix must commute with $\tau_z$. That leaves the matrices built with the unit matrix or $\tau_z$ in the $\tau$ space. Time reversal also leaves an even power unchanged, but it reverses every $\sigma_i$. What survives is $1$ and $\tau_z$.

Each of the two is a scalar under rotations, so its coefficient must be an invariant polynomial. Under the threefold rotation $k_zk_\pm$ acquires the phase $e^{\pm2\pi i/3}$ and $k_\pm^2$ the phase $e^{\pm4\pi i/3}$, so these drop out. The invariants up to second order are $1$, $k_z^2$ and $k_\parallel^2$.

**First order in $\mathbf k$.** Inversion now requires a matrix that changes sign under $\tau_z$, hence $\tau_x$ or $\tau_y$. Time reversal requires a matrix that is odd under $T$. Since $T$ preserves $\tau_x$ and reverses $\tau_y$ and $\sigma_i$, the candidates are $\tau_y$ and $\sigma_i\tau_x$.

The matrix $\tau_y$ is a rotational scalar and would need an invariant linear in $\mathbf k$. The threefold rotation excludes $k_\pm$, and the twofold rotation excludes $k_z$. So $\tau_y$ drops out.

For $\sigma_i\tau_x$ I need invariants bilinear in $\boldsymbol\sigma$ and $\mathbf k$. The products $\sigma_zk_\pm$, $\sigma_\pm k_z$ and $\sigma_\pm k_\pm$ (equal signs) acquire phases under the threefold rotation. There remain $\sigma_zk_z$, $\sigma_xk_x+\sigma_yk_y$ and $\sigma_xk_y-\sigma_yk_x$. The twofold rotation reverses $\sigma_y,\sigma_z,k_y,k_z$ and preserves $\sigma_x,k_x$, so it reverses the last combination and preserves the first two.

The Hamiltonian is therefore

$$H=\varepsilon_0(\mathbf k)+M(\mathbf k)\,\tau_z+A_1k_z\,\sigma_z\tau_x+A_2(k_x\sigma_x+k_y\sigma_y)\tau_x,$$

$$\varepsilon_0=C+D_1k_z^2+D_2k_\parallel^2,\qquad M(\mathbf k)=M-B_1k_z^2-B_2k_\parallel^2,$$

with real coefficients because $H$ is Hermitian.

**Signs.** I assume that $A_1$, $A_2$ and $B_1$ are nonzero. Conjugation with $\tau_z$ reverses $A_1$ and $A_2$ together, conjugation with $\sigma_z$ reverses $A_2$ alone, and conjugation with $\tau_x$ reverses $M,B_1,B_2$ together. These are constant unitary transformations, so they change neither the spectrum nor the hard-wall condition. I use them to set $A_1,A_2,B_1>0$. The sign of $M/B_1$ is untouched by all three.

## Bulk bands

The four matrices $\tau_z$, $\sigma_z\tau_x$, $\sigma_x\tau_x$ and $\sigma_y\tau_x$ anticommute pairwise, and each squares to one. Squaring $H-\varepsilon_0$ thus removes all cross terms:

$$(H-\varepsilon_0)^2=M(\mathbf k)^2+A_1^2k_z^2+A_2^2k_\parallel^2 .$$

The trace of $H-\varepsilon_0$ is zero, so both signs of the root occur equally often:

$$E_\pm(\mathbf k)=\varepsilon_0(\mathbf k)\pm\sqrt{M(\mathbf k)^2+A_1^2k_z^2+A_2^2k_\parallel^2},$$

each twofold degenerate. At $\Gamma$ the levels are $C\pm|M|$.

## Reduction to two components

At a surface $k_z$ becomes an operator, while $\mathbf k_\parallel=k(\cos\theta,\sin\theta)$ with $k\ge0$ stays a good quantum number. With $U=e^{-i\theta\sigma_z/2}$ I have $U\sigma_xU^\dagger=\cos\theta\,\sigma_x+\sin\theta\,\sigma_y$, and $U$ commutes with all the other terms. So $\theta$ can be rotated away, and I take $\mathbf k_\parallel$ along $x$.

The operator $\sigma_y\tau_z$ then commutes with $H$: it commutes with $\tau_z$, and in its products with $\sigma_z\tau_x$ and $\sigma_x\tau_x$ two sign changes cancel. Its eigenvalues are $\eta=\pm1$. Let $\sigma_y\chi_\eta=\eta\chi_\eta$. For given $\eta$ I use the basis

$$e_1=\chi_\eta\otimes\begin{pmatrix}1\\0\end{pmatrix},\qquad e_2=\sigma_z\tau_x\,e_1=\sigma_z\chi_\eta\otimes\begin{pmatrix}0\\1\end{pmatrix}.$$

Let $\rho_i$ be the Pauli matrices in this basis. By construction $\tau_z\to\rho_z$ and $\sigma_z\tau_x\to\rho_x$. From $\sigma_x=i\sigma_z\sigma_y$ I get $\sigma_x\tau_xe_1=i\eta\,e_2$, hence $\sigma_x\tau_x\to\eta\rho_y$. Each block is

$$H_\eta=\varepsilon_0+M(\mathbf k)\rho_z+A_1k_z\rho_x+\eta A_2k\,\rho_y .$$

## The hard-wall problem

Define $C_k=C+D_2k^2$ and $M_k=M-B_2k^2$. On $e^{-\lambda z}\varphi$ the operator $k_z=-i\partial_z$ gives $i\lambda$, and $k_z^2$ gives $-\lambda^2$. The equation $(H_\eta-E)\psi=0$ becomes $P(\lambda)\varphi=0$ with

$$P(\lambda)=a+b\lambda+c\lambda^2,$$

$$a=C_k-E+M_k\rho_z+\eta A_2k\rho_y,\qquad b=iA_1\rho_x,\qquad c=B_1\rho_z-D_1 .$$

**Counting the decaying solutions.** The determinant is

$$\det P=(C_k-E-D_1\lambda^2)^2-(M_k+B_1\lambda^2)^2+A_1^2\lambda^2-A_2^2k^2 .$$

I now assume $|D_1|<B_1$. Then this is a quadratic in $\lambda^2$ with nonzero leading coefficient $D_1^2-B_1^2$, and its roots are $\pm\lambda_1,\pm\lambda_2$. At most two of them have positive real part. The off-diagonal elements of $P$ are $i(A_1\lambda\mp\eta A_2k)$, and they vanish together at no $\lambda\neq0$. So each decaying exponent carries one spinor up to a factor.

A single exponential cannot vanish at $z=0$. A bound state therefore needs two decaying exponents, and $\varphi_1+\varphi_2=0$ at the wall. Both exponents must share the same spinor:

$$\psi=\left(e^{-\lambda_1z}-e^{-\lambda_2z}\right)\varphi,\qquad P(\lambda_1)\varphi=P(\lambda_2)\varphi=0 .$$

**Two equations without $\lambda$.** Let $s=\lambda_1+\lambda_2$ and $p=\lambda_1\lambda_2$. For $\lambda_1\ne\lambda_2$ I form $P(\lambda_1)-P(\lambda_2)$ and $\lambda_2P(\lambda_1)-\lambda_1P(\lambda_2)$, and divide by the difference of the exponents:

$$(b+sc)\varphi=0,\qquad(a-pc)\varphi=0 .$$

Conversely, $\lambda_i^2=s\lambda_i-p$ gives $P(\lambda_i)=(a-pc)+\lambda_i(b+sc)$, so the two equations are also sufficient.

If the exponents coincide, the solution that vanishes at the wall is $ze^{-\lambda z}\varphi$. It requires $P(\lambda)\varphi=0$ and $P'(\lambda)\varphi=0$. These are the same two equations with $s=2\lambda$ and $p=\lambda^2$.

**First equation.** Written out,

$$\begin{pmatrix}s(B_1-D_1)&iA_1\\ iA_1&-s(B_1+D_1)\end{pmatrix}\varphi=0 .$$

The determinant $A_1^2-s^2(B_1^2-D_1^2)$ must vanish. A decaying pair has $\mathrm{Re}\,s>0$, so with $\Delta=\sqrt{B_1^2-D_1^2}$

$$s=\frac{A_1}{\Delta}.$$

The first row then gives $\varphi_2=i\,s(B_1-D_1)\varphi_1/A_1$, that is

$$\varphi\propto\begin{pmatrix}1\\ ir\end{pmatrix},\qquad r=\sqrt{\frac{B_1-D_1}{B_1+D_1}} .$$

Neither $s$ nor $\varphi$ depends on $k$, $\eta$ or $M$.

**Second equation.** Let $X=C_k-E+D_1p$ and $Y=M_k-B_1p$, so that $a-pc=X+Y\rho_z+\eta A_2k\rho_y$. Acting on $(1,ir)$, its two rows give

$$X+Y=-\eta A_2k\,r,\qquad X-Y=-\frac{\eta A_2k}{r}.$$

With $r+1/r=2B_1/\Delta$ and $1/r-r=2D_1/\Delta$ I find

$$X=-\eta A_2k\frac{B_1}{\Delta},\qquad Y=\eta A_2k\frac{D_1}{\Delta}.$$

The definition of $Y$ fixes the product of the exponents,

$$p_\eta(k)=\frac1{B_1}\left(M-B_2k^2-\eta A_2k\frac{D_1}{\Delta}\right),$$

and the definition of $X$ gives the energy $E=C_k+D_1p-X$. The terms linear in $k$ combine as

$$\eta A_2k\left(\frac{B_1}{\Delta}-\frac{D_1^2}{B_1\Delta}\right)=\eta A_2k\frac{\Delta}{B_1}.$$

**Result.**

$$E_\eta(k)=C+\frac{D_1}{B_1}M+\eta A_2\sqrt{1-\frac{D_1^2}{B_1^2}}\;k+\left(D_2-\frac{D_1B_2}{B_1}\right)k^2 .$$

**Condition for binding.** The exponents solve $\lambda^2-s\lambda+p=0$ with real $s>0$ and real $p$:

$$\lambda_{1,2}=\tfrac12\left(s\pm\sqrt{s^2-4p}\right).$$

If $p\le0$, both roots are real and one of them is not positive, so the state does not decay. If $p>0$, the roots are either both positive or complex conjugates with real part $s/2>0$. Hence branch $\eta$ is bound at $k$ if and only if $p_\eta(k)>0$.

## Reading the result

At $k=0$ the condition is $M/B_1>0$. Then both values of $\eta$ give the same energy, the Dirac point

$$E_D=C+\frac{D_1M}{B_1}.$$

Since $|D_1|<B_1$, it lies between the two bulk levels $C\pm|M|$ at $\Gamma$. Because $p_\eta(k)$ is continuous, both branches stay bound in a neighbourhood of $k=0$. They cross there linearly with

$$\hbar v=A_2\sqrt{1-\frac{D_1^2}{B_1^2}},$$

where $A_2$ stands for $|A_2|$ if its sign has not been fixed. The energy depends on $|\mathbf k_\parallel|$ but not on its direction, so the crossing is a circular cone.

A branch ends where $p_\eta(k)$ falls to zero. There one exponent vanishes and $a-pc$ becomes $a=P(0)$, so $E_\eta$ equals a bulk energy at $k_z=0$: the branch runs into the bulk continuum.

For $k=0$ and real, distinct exponents, the normalised state is

$$\psi=\frac{\sqrt{2\lambda_1\lambda_2\,(\lambda_1+\lambda_2)}}{\lambda_1-\lambda_2}\left(e^{-\lambda_2z}-e^{-\lambda_1z}\right)\frac1{\sqrt{2B_1}}\begin{pmatrix}\sqrt{B_1+D_1}\\ i\sqrt{B_1-D_1}\end{pmatrix},$$

because $\int_0^\infty(e^{-\lambda_2z}-e^{-\lambda_1z})^2dz=(\lambda_1-\lambda_2)^2/[2\lambda_1\lambda_2(\lambda_1+\lambda_2)]$.

## The trivial order

Now let $M=-m$ with $m>0$, and let $B_2>0$ and $|D_2|<B_2$. Then $|M(\mathbf k)|=m+B_1k_z^2+B_2k_\parallel^2$, and the root in the bulk bands is at least this large. So

$$E_+\ge C+m+(B_1+D_1)k_z^2+(B_2+D_2)k_\parallel^2\ge C+m,$$

and likewise $E_-\le C-m$. Both bounds are reached at $\Gamma$, so the bulk gap is twice $m$.

At $k=0$ I have $p=-m/B_1<0$, and no surface state is bound. At finite $k$ this needs a second look, because the term linear in $k$ in $p_\eta$ is positive for one of the two signs of $\eta$ if $D_1\neq0$. For that sign

$$B_1p=-m-B_2k^2+\frac{A_2|D_1|}{\Delta}k .$$

The maximum lies at $k_*=A_2|D_1|/(2B_2\Delta)$ and equals $m_c-m$ with

$$m_c=\frac{A_2^2D_1^2}{4B_2\Delta^2}.$$

For $m\ge m_c$ the surface binds no state at any $k$. For $0<m<m_c$ one branch is bound in an interval of $k$ around $k_*$, although $M/B_1<0$ and there is no Dirac point.

## Numerical illustration: a hypothetical rhombohedral Sb$_2$Se$_3$

I assign the trivial order to a hypothetical rhombohedral Sb$_2$Se$_3$. All parameters are assumed, so the results belong to this model: $m=$ 0.15 eV, $A_1=$ 0.25 eV nm, $A_2=$ 0.35 eV nm, $B_1=$ 0.10 eV nm², $B_2=$ 0.30 eV nm², $D_1=$ 0.03 eV nm² and $D_2=$ 0.10 eV nm². I put $C=0$ as the zero of energy.

The bulk gap is 0.300 eV. The threshold is $m_c=$ 10.1 meV, at $k_*=$ 0.183 nm⁻¹. Since $m>m_c$, the hard wall binds no state at any $k$.

To see what the sign of $M$ does, I set beside it an inverted partner with $M=+m$ and all other parameters unchanged. At $k=0$ the matching conditions give:

| Quantity | trivial, $M=-m$ | inverted, $M=+m$ |
|---|---|---|
| $s$ (nm⁻¹) | 2.62 | 2.62 |
| $p$ (nm⁻²) | −1.50 | 1.50 |
| $\lambda_1$ (nm⁻¹) | 3.10 | 1.78 |
| $\lambda_2$ (nm⁻¹) | −0.483 | 0.844 |

In the trivial column $\lambda_2$ is negative, so the matched function grows into the crystal and is no bound state. In the inverted column both exponents are positive, and the slower one gives a decay length of 1.18 nm. The partner has its Dirac point at $E_D=$ 45.0 meV, with $\hbar v=$ 0.334 eV nm, or $v=$ 5.07 × 10⁵ m/s.

As a check that does not use the matching, I diagonalise $H_\eta$ with $\eta=+1$ for a slab of assumed thickness $L=$ 16 nm between two hard walls, at $k=$ 0.1 nm⁻¹. The basis consists of the first 60 functions $\sqrt{2/L}\,\sin(n\pi z/L)$. In it $k_z^2$ is diagonal with elements $(n\pi/L)^2$, and

$$\langle n'|\partial_z|n\rangle=\frac{4n'n}{L(n'^2-n^2)}\quad(n'+n\ \text{odd}),\qquad 0\ \text{otherwise}.$$

Reflection $z\to L-z$ reverses $k_z$. Conjugation with $\rho_z$ then restores the sign of the $A_1$ term and reverses $\eta$. The upper surface of the block $\eta=+1$ thus carries the energy $E_{-1}(k)$, and one block shows both branches.

The two middle levels of the slab are:

| Slab | lower level (meV) | upper level (meV) |
|---|---|---|
| trivial | −164 | 169 |
| inverted | 11.7 | 78.5 |
| formula $E_{\mp1}(k)$, inverted | 11.7 | 78.5 |

The trivial slab has no level between $-m$ and $+m$. The two levels of the inverted slab agree with the surface formula within one per cent.